# Franck-Condon factors for displaced, unequal oscillators: guarded recursion and sum rules: test program

```python
"""Franck-Condon overlaps of two displaced oscillators with unequal frequencies.

Result under test: S[m][n] = <m initial | n final> follows from S[0][0] by
four-term recursions. An all-positive majorant recursion bounds the rounding
error and fixes the working precision. The squared overlaps obey closed
completeness, number-moment and energy-moment sum rules.
Symbols: wi, wf = initial and final vibrational quanta (eV); lam = relaxation
energy in the final well (eV); delta^2 = lam/wf; the final minimum lies at
positive coordinate; M, N = highest initial and final levels retained.
"""
import math
import numpy as np
from mpmath import mp
from scipy import constants

mp.dps = 160
TARGET_DIGITS = 20


def fc_table(wi, wf, lam, M, N, ctx=math, larger_index=True, majorant=False):
    """Overlap table, or its majorant with every term made positive."""
    num = getattr(ctx, "mpf", float)
    wi, wf, lam = num(wi), num(wf), num(lam)
    delta = ctx.sqrt(lam / wf)
    t = (wf - wi) / (wf + wi)
    sech = 2 * ctx.sqrt(wi * wf) / (wi + wf)
    n_two, n_one = t, -delta * 2 * wi / (wi + wf)
    m_two, m_one = -t, delta * sech
    if majorant:
        n_two, n_one, m_two, m_one = map(abs, (n_two, n_one, m_two, m_one))
    root = [ctx.sqrt(num(k)) for k in range(max(M, N) + 1)]
    S = [[num(0)] * (N + 1) for _ in range(M + 1)]
    S[0][0] = ctx.sqrt(sech) * ctx.exp(-lam / wf * wi / (wi + wf))
    # Entries with a negative index are always multiplied by root[0] = 0.
    for m in range(M + 1):
        for n in range(N + 1):
            if m == 0 and n == 0:
                continue
            raise_n = (n >= m) if larger_index else (m == 0)
            if raise_n:
                S[m][n] = (sech * root[m] * S[m - 1][n - 1]
                           + n_two * root[n - 1] * S[m][n - 2]
                           + n_one * S[m][n - 1]) / root[n]
            else:
                S[m][n] = (sech * root[n] * S[m - 1][n - 1]
                           + m_two * root[m - 1] * S[m - 2][n]
                           + m_one * S[m - 1][n]) / root[m]
    return S


def error_growth(wi, wf, lam, M, N, larger_index=True):
    """Bound on the absolute error of each entry, in units of roundoff."""
    B = np.array(fc_table(wi, wf, lam, M, N, larger_index=larger_index,
                          majorant=True))
    steps = np.arange(M + 1)[:, None] + np.arange(N + 1)[None, :] + 1
    seed_exponent = lam / wf * wi / (wi + wf)
    return (20 * steps + 10 * seed_exponent) * B


def guarded_table(wi, wf, lam, M, N, extra=0):
    """Table with enough digits for the target accuracy; returns digits too."""
    growth = float(np.max(error_growth(wi, wf, lam, M, N)))
    digits = TARGET_DIGITS + math.ceil(math.log10(growth)) + 1 + extra
    with mp.workdps(digits):
        return fc_table(wi, wf, lam, M, N, ctx=mp), digits


def hermite_functions(nmax, y):
    h = np.zeros((nmax + 1, y.size))
    h[0] = np.pi ** -0.25 * np.exp(-y * y / 2)
    if nmax > 0:
        h[1] = math.sqrt(2) * y * h[0]
    for k in range(1, nmax):
        h[k + 1] = (math.sqrt(2 / (k + 1)) * y * h[k]
                    - math.sqrt(k / (k + 1)) * h[k - 1])
    return h


def quadrature_table(wi, wf, lam, M, N):
    """Overlap integrals computed directly from the wavefunctions."""
    limit = math.sqrt(2 * N) + 8
    yf = np.arange(-limit, limit, 0.05)
    displacement = math.sqrt(lam / wf) * math.sqrt(2 / wf)
    yi = math.sqrt(wi) * (yf / math.sqrt(wf) + displacement)
    phi_i = hermite_functions(M, yi)
    phi_f = hermite_functions(N, yf)
    return (wi / wf) ** 0.25 * 0.05 * phi_i @ phi_f.T


def error_table(table, reference):
    return np.array([[abs(float(a - b)) for a, b in zip(ra, rb)]
                     for ra, rb in zip(table, reference)])


def gram_defect(table):
    A = np.array(table, dtype=float)
    return float(np.max(np.abs(A @ A.T - np.eye(len(A)))))


# Model parameters and the guarded overlap table
wi, wf, lam, T = 0.060, 0.045, 0.90, 400.0
M, N = 15, 160
kT = constants.k * T / constants.e
S_mp, digits = guarded_table(wi, wf, lam, M, N)
S = np.array(S_mp, dtype=float)
P = S ** 2

# Direct integration, for softening and for stiffening of the mode
quad_soft = quadrature_table(wi, wf, lam, M, N)
quad_stiff = quadrature_table(wf, wi, lam, M, N)
S_stiff = np.array(guarded_table(wf, wi, lam, M, N)[0], dtype=float)
err_soft = float(np.max(np.abs(S - quad_soft)))
err_stiff = float(np.max(np.abs(S_stiff - quad_stiff)))
assert err_soft < 1e-10
assert err_stiff < 1e-10
double_soft = fc_table(wi, wf, lam, M, N)
double_stiff = fc_table(wf, wi, lam, M, N)
dbl_err_soft = float(np.max(np.abs(np.array(double_soft) - quad_soft)))
dbl_err_stiff = float(np.max(np.abs(np.array(double_stiff) - quad_stiff)))

# Equal frequencies must give a Poisson distribution from the lowest level
hr = lam / wf
equal = np.array(guarded_table(wf, wf, lam, 0, 80)[0], dtype=float)[0] ** 2
poisson = np.array([math.exp(-hr + n * math.log(hr) - math.lgamma(n + 1))
                    for n in range(81)])
assert np.max(np.abs(equal - poisson)) < 1e-12

# Guard digits reach the target, and the bound covers double precision
reference, _ = guarded_table(wi, wf, lam, M, N, extra=30)
err_guard = float(np.max(error_table(S_mp, reference)))
assert err_guard < 10.0 ** -TARGET_DIGITS
roundoff = 2.0 ** -53
double_error = error_table(double_soft, reference)
double_bound = roundoff * error_growth(wi, wf, lam, M, N)
assert np.all(double_error <= double_bound)
rel_round = max(abs(float(double_soft[0][n] / reference[0][n] - 1))
                for n in range(21))
assert rel_round < 1e-11
defect = gram_defect(S_mp)
assert defect < 1e-12

# Completeness and number moments for every initial level
levels_m, levels_n = np.arange(M + 1), np.arange(N + 1)
c = (wf + wi) / (2 * math.sqrt(wi * wf))
s = (wf - wi) / (2 * math.sqrt(wi * wf))
mean_n = c**2 * levels_m + s**2 * (levels_m + 1) + hr
var_n = (2 * c**2 * s**2 * (levels_m**2 + levels_m + 1)
         + hr * wf / wi * (2 * levels_m + 1))
closed = np.array([np.ones(M + 1), mean_n, var_n + mean_n**2])
summed = np.array([P @ levels_n.astype(float)**k for k in range(3)])
row_residual = np.max(np.abs(closed - summed), axis=1)
assert row_residual[0] < 1e-10
assert row_residual[1] < 1e-8
assert row_residual[2] < 1e-6

# Thermal residuals when the final ladder is cut at a smaller level
x = math.exp(-wi / kT)
weight = (1 - x) * x ** levels_m
missing_thermal = x ** (M + 1)
cuts = [20, 30, 40, 50, 70]
residuals = {}
for cut in cuts:
    part = np.array([P[:, :cut + 1] @ levels_n[:cut + 1].astype(float)**k
                     for k in range(3)])
    residuals[cut] = (closed - part) @ weight
for cut in cuts[:4]:
    R0, R1, R2 = residuals[cut]
    assert 0 < R0 <= R1 / (cut + 1) <= R2 / (cut + 1)**2

# Thermal moments of the absorbed vibrational energy
W = wf * (levels_n[None, :] + 0.5) - wi * (levels_m[:, None] + 0.5)
joint = weight[:, None] * P
W_mean_sum = float(np.sum(joint * W))
W_var_sum = float(np.sum(joint * W**2) - W_mean_sum**2)
coth = 1 / math.tanh(wi / (2 * kT))
W_mean = lam + (wf**2 - wi**2) * coth / (4 * wi)
W_var = (lam * wf**2 / wi * coth
         + 0.5 * ((wf**2 - wi**2) * coth / (2 * wi))**2)
assert abs(W_mean_sum - W_mean) < 1e-9
assert abs(W_var_sum - W_var) < 1e-9

# Broadened line shape at low absorbed energy, and its own truncation
E_abs, broadening = 0.30, 0.020
gauss = (np.exp(-(W - E_abs)**2 / (2 * broadening**2))
         / (broadening * math.sqrt(2 * math.pi)))
F_full = float(np.sum(joint * gauss))
F_cut_n = float(np.sum((joint * gauss)[:, :21]))
F_cut_m = float(np.sum((joint * gauss)[:3]))
loss_n, loss_m = 1 - F_cut_n / F_full, 1 - F_cut_m / F_full
assert loss_n < 1e-3 < residuals[20][0]
assert loss_m > x**3

# Strong coupling: loss of digits in double precision for two filling orders
hr_strong, M_strong, N_strong = 60, 60, 300
args = (wi, wf, hr_strong * wf, M_strong, N_strong)
strong_mp, strong_digits = guarded_table(*args)
strong_ref, _ = guarded_table(*args, extra=30)
strong_guard = float(np.max(error_table(strong_mp, strong_ref)))
assert strong_guard < 10.0 ** -TARGET_DIGITS
assert gram_defect(strong_mp) < 1e-10
strong_lines = []
for larger, name in ((True, "larger index"), (False, "initial index")):
    table = fc_table(*args, larger_index=larger)
    error = error_table(table, strong_ref)
    bound = roundoff * error_growth(*args, larger_index=larger)
    assert np.all(error <= bound)
    strong_lines.append(f"  double, {name} raised: max error "
                        f"{np.max(error):.1e}, bound {np.max(bound):.1e}, "
                        f"defect {gram_defect(table):.1e}")

print(f"initial quantum {wi:.3f} eV, final quantum {wf:.3f} eV")
print(f"relaxation energy in final well {lam:.2f} eV")
print(f"temperature {T:.0f} K, kT = {kT:.6f} eV")
print(f"highest levels kept: initial {M}, final {N}")
print(f"delta^2 = {hr:.4f}, delta = {math.sqrt(hr):.6f}")
print(f"c = {c:.6f}, s = {s:.6f}, t = {s / c:.6f}")
print(f"S_00 = {S[0, 0]:.6e}, S_00^2 = {P[0, 0]:.6e}")
print(f"S_01 = {S[0, 1]:.6e}, S_10 = {S[1, 0]:.6e}")
print(f"S_11 = {S[1, 1]:.6e}")
peak = int(np.argmax(P[0]))
print(f"strongest factor from m=0: n = {peak}, value {P[0, peak]:.6f}")
print(f"m=0: mean n = {mean_n[0]:.6f}, variance n = {var_n[0]:.6f}")
print(f"working digits {digits}, target 1e-{TARGET_DIGITS}, "
      f"reached {err_guard:.1e}")
print(f"guarded vs quadrature: wf<wi {err_soft:.1e}, wf>wi {err_stiff:.1e}")
print(f"double vs quadrature: wf<wi {dbl_err_soft:.1e}, "
      f"wf>wi {dbl_err_stiff:.1e}")
print(f"double vs reference: max error {np.max(double_error):.1e}, "
      f"bound {np.max(double_bound):.1e}")
print(f"double, max relative error for m=0, n=0..20: {rel_round:.1e}")
print(f"row-orthonormality defect: guarded {defect:.1e}, "
      f"double {gram_defect(double_soft):.1e}")
print("max row residuals of moments 0, 1, 2: "
      + ", ".join(f"{r:.1e}" for r in row_residual))
print("thermal residuals after cutting the final ladder at N:")
for cut in cuts:
    R0, R1, R2 = residuals[cut]
    print(f"  N={cut}: R0={R0:.3e}, R1={R1:.3e}, R2={R2:.3e}")
print(f"thermal weight above m={M}: {missing_thermal:.2e}")
print(f"mean W: sum {W_mean_sum:.8f} eV, closed {W_mean:.8f} eV")
print(f"var W: sum {W_var_sum:.8f} eV^2, closed {W_var:.8f} eV^2")
print(f"rms width of W = {math.sqrt(W_var):.6f} eV")
print(f"line shape at {E_abs:.2f} eV, broadening {broadening:.3f} eV:")
print(f"  full sum {F_full:.6e} per eV")
print(f"  final levels 0..20: {F_cut_n:.6e} per eV, loss {loss_n:.2e}")
print(f"  initial levels 0..2: {F_cut_m:.6e} per eV, loss {loss_m:.4f}")
print(f"  thermal weight above m=2: {x**3:.6f}")
print(f"strong case: delta^2={hr_strong}, M={M_strong}, N={N_strong}")
for line in strong_lines:
    print(line)
print(f"  guarded: {strong_digits} digits, error {strong_guard:.1e}, "
      f"defect {gram_defect(strong_mp):.1e}")
print("done: every assertion held")
```

It prints:

```
initial quantum 0.060 eV, final quantum 0.045 eV
relaxation energy in final well 0.90 eV
temperature 400 K, kT = 0.034469 eV
highest levels kept: initial 15, final 160
delta^2 = 20.0000, delta = 4.472136
c = 1.010363, s = -0.144338, t = -0.142857
S_00 = 1.082420e-05, S_00^2 = 1.171633e-10
S_01 = -5.532262e-05, S_10 = 4.791079e-05
S_11 = -2.341595e-04
strongest factor from m=0: n = 20, value 0.102335
m=0: mean n = 20.020833, variance n = 15.042535
working digits 35, target 1e-20, reached 9.2e-31
guarded vs quadrature: wf<wi 4.3e-15, wf>wi 5.2e-15
double vs quadrature: wf<wi 3.7e-10, wf>wi 1.1e-11
double vs reference: max error 3.7e-10, bound 7.9e-03
double, max relative error for m=0, n=0..20: 5.7e-16
row-orthonormality defect: guarded 4.4e-16, double 6.1e-10
max row residuals of moments 0, 1, 2: 1.1e-16, 7.1e-15, 6.8e-13
thermal residuals after cutting the final ladder at N:
  N=20: R0=4.616e-01, R1=1.120e+01, R2=2.760e+02
  N=30: R0=1.907e-02, R1=6.208e-01, R2=2.028e+01
  N=40: R0=6.720e-05, R1=2.822e-03, R2=1.186e-01
  N=50: R0=3.309e-08, R1=1.712e-06, R2=8.859e-05
  N=70: R0=2.023e-18, R1=1.864e-17, R2=-4.697e-14
thermal weight above m=15: 8.03e-13
mean W: sum 0.89064566 eV, closed 0.89064566 eV
var W: sum 0.04347222 eV^2, closed 0.04347222 eV^2
rms width of W = 0.208500 eV
line shape at 0.30 eV, broadening 0.020 eV:
  full sum 4.088884e-02 per eV
  final levels 0..20: 4.088884e-02 per eV, loss 4.84e-08
  initial levels 0..2: 3.482179e-02 per eV, loss 0.1484
  thermal weight above m=2: 0.005396
strong case: delta^2=60, M=60, N=300
  double, larger index raised: max error 4.5e+09, bound 5.4e+28, defect 3.3e+20
  double, initial index raised: max error 6.5e+15, bound 5.4e+28, defect 3.9e+32
  guarded: 66 digits, error 2.1e-42, defect 6.7e-16
done: every assertion held
```
